# Why a Uniform Continuum of Interface Traps Peaks Near Twice Unity: a numerical check

```python
"""
Result under test: interface traps of constant density D per energy, all with
one electron capture coefficient c, have the parallel conductance
    Gp/omega = q^2 D ln(1 + x^2) / (2 x),   x = omega * tau,
with tau = 1/(c n_s) the capture time of an empty trap and n_s the surface
electron density. Its only maximum is at x = 1.98, not at x = 1.
"Loss" below means Gp/omega divided by q^2 D. Trap energies are measured from
the Fermi level in units of kT. A trap of occupancy f relaxes in time f*tau.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import lambertw


def loss_formula(x):
    return np.log1p(x**2) / (2 * x)


def response_formula(x):
    return np.log(1 + 1j * x) / (1j * x)


def response_sum(x, slope=0.0):
    """Linear response summed over levels; density varies as exp(slope*energy)."""
    spacing = 0.05
    energy = np.arange(-60, 60 + spacing / 2, spacing)
    filled = 1 / (1 + np.exp(energy))
    empty = 1 / (1 + np.exp(-energy))
    weight = spacing * filled * empty * np.exp(slope * energy)
    x = np.atleast_1d(x)[:, None]
    return np.sum(weight / (1 + 1j * x * filled), axis=1)


def find_peak(function, low=0.3, high=30.0):
    """Position and height of the maximum, searched in ln x."""
    found = minimize_scalar(lambda u: -float(function(np.exp(u))),
                            bounds=(np.log(low), np.log(high)),
                            method="bounded", options={"xatol": 1e-9})
    return np.exp(found.x), -found.fun


def simulated_loss(x_values, amplitude, energies, weights):
    """Nonlinear rate equation in time, surface potential amplitude in kT/q."""
    steps, periods = 800, 9
    x = np.asarray(x_values)[:, None]
    half_step = np.pi / (x * steps)
    emission = np.exp(np.asarray(energies))[None, :]
    filled = np.ones_like(x) / (1 + emission)
    lagging = np.zeros(len(x_values))
    old = 1.0
    for k in range(1, periods * steps + 1):
        phase = 2 * np.pi * k / steps
        new = np.exp(amplitude * np.sin(phase))
        filled = (filled * (1 - half_step * (old + emission))
                  + half_step * (old + new)) / (1 + half_step * (new + emission))
        old = new
        if k > (periods - 1) * steps:
            lagging += (filled @ weights) * np.cos(phase)
    return -2 * lagging / (steps * amplitude)


def simulated_peak(centre, amplitude, energies, weights):
    x = centre * np.linspace(0.7, 1.3, 7)
    curve = np.polynomial.Polynomial.fit(
        x, simulated_loss(x, amplitude, energies, weights), 6)
    roots = curve.deriv().roots()
    roots = roots[np.abs(roots.imag) < 1e-9].real
    roots = roots[(roots > x[0]) & (roots < x[-1])]
    best = roots[np.argmax(curve(roots))]
    return best, curve(best)


# ---------- tests of the general result ----------
x_test = np.array([0.05, 0.5, 1.0, 2.0, 10.0, 200.0])
assert np.allclose(response_sum(x_test), response_formula(x_test), rtol=1e-9)
assert np.allclose(-response_sum(x_test).imag, loss_formula(x_test), rtol=1e-9)
assert np.allclose(response_sum(x_test).real, np.arctan(x_test) / x_test,
                   rtol=1e-9)
for x in x_test:
    mean = quad(lambda s: s / (1 + s * s), 0, x, limit=200)[0] / x
    assert abs(mean + response_sum(x)[0].imag) < 1e-8

x_peak = np.sqrt(-2 / lambertw(-2 * np.exp(-2), 0).real - 1)
height = x_peak / (1 + x_peak**2)
x_sum, height_sum = find_peak(lambda x: -response_sum(x)[0].imag)
assert abs(x_sum - x_peak) < 1e-5 and abs(height_sum - height) < 1e-9
scan = -response_sum(np.geomspace(1e-2, 1e3, 400)).imag
assert np.count_nonzero(np.diff(np.sign(np.diff(scan)))) == 1

ladder = np.arange(-20, 20.25, 0.5)
ladder_weights = np.full(ladder.size, 0.5)
x_time, height_time = simulated_peak(1.9, 1e-3, ladder, ladder_weights)
assert abs(x_time - x_peak) < 2e-3 and abs(height_time - height) < 1e-4

# One level alone must peak where x times its occupancy is one.
single = {}
for energy, centre in ((0.0, 1.8), (-1.0, 1.5)):
    single[energy] = simulated_peak(centre, 1e-3, [energy], np.ones(1))
    occupancy = 1 / (1 + np.exp(energy))
    assert abs(single[energy][0] * occupancy - 1) < 2e-3
    assert abs(single[energy][1] - occupancy * (1 - occupancy) / 2) < 1e-4

half_low = brentq(lambda x: loss_formula(x) - height / 2, 1e-3, x_peak)
half_high = brentq(lambda x: loss_formula(x) - height / 2, x_peak, 1e3)
debye = lambda x: x / (1 + x * x)
debye_width = (brentq(lambda x: debye(x) - 0.25, 1, 100)
               / brentq(lambda x: debye(x) - 0.25, 1e-3, 1))


def window_loss(x, half_width):
    """Loss from traps within half_width (in kT) of the Fermi level."""
    low, high = 1 / (1 + np.exp(half_width)), 1 / (1 + np.exp(-half_width))
    return quad(lambda f: x * f / (1 + (x * f)**2), low, high)[0]


share = window_loss(x_peak, 2.0) / height
x_window, height_window = find_peak(lambda x: window_loss(x, 3.0))

# ---------- worked example: n-type Ga2O3, rough typical values ----------
q, k_B, m_e = const.e, const.k, const.m_e
eps0 = const.epsilon_0 / 100                 # F/cm
temperature, donors, bending = 300.0, 1e17, 0.20   # K, cm^-3, eV
mass, eps_semi, gap = 0.28, 10.0, 4.8        # m_e, -, eV
cross_section, trap_density = 1e-16, 1e12    # cm^2, 1/(eV cm^2)
oxide_nm, eps_oxide = 20.0, 9.0
thermal = k_B * temperature / q              # volts


def surface_density(T):
    return donors * np.exp(-bending * q / (k_B * T))


def mean_speed(T):
    return 100 * np.sqrt(8 * k_B * T / (np.pi * mass * m_e))    # cm/s


def capture_time(T):
    return 1 / (cross_section * mean_speed(T) * surface_density(T))


def band_states(relative_mass):
    return 2e-6 * (2 * np.pi * relative_mass * m_e * k_B * temperature
                   / const.h**2)**1.5                            # cm^-3


def depletion_charge(potential):
    u = potential / thermal
    return np.sqrt(2 * q * eps_semi * eps0 * donors * thermal
                   * (u - 1 + np.exp(-u)))                       # C/cm^2


n_surface, tau = surface_density(temperature), capture_time(temperature)
f_peak = x_peak / (2 * np.pi * tau)
c_trap = q * trap_density                                        # F/cm^2
c_oxide = eps_oxide * eps0 / (oxide_nm * 1e-7)
charge = depletion_charge(bending)
c_depletion = (q * eps_semi * eps0 * donors
               * (1 - np.exp(-bending / thermal)) / charge)
numeric = (depletion_charge(bending + 1e-5)
           - depletion_charge(bending - 1e-5)) / 2e-5
assert abs(numeric / c_depletion - 1) < 1e-6
level_depth = thermal * np.log(band_states(mass) / n_surface)


def terminal_admittance(x):
    omega = x / tau
    inner = 1j * omega * (c_depletion + c_trap * response_sum(x)[0])
    return 1 / (1 / (1j * omega * c_oxide) + 1 / inner)


def extracted_loss(x):
    omega, y = x / tau, terminal_admittance(x)
    g_m, c_m = y.real, y.imag / omega
    return omega * c_oxide**2 * g_m / (g_m**2 + omega**2 * (c_oxide - c_m)**2)


x_extracted, peak_extracted = find_peak(lambda x: extracted_loss(x) / c_trap)
assert abs(x_extracted - x_peak) < 1e-4
assert abs(peak_extracted - height) < 1e-8
x_raw, raw_height = find_peak(
    lambda x: terminal_admittance(x).real * tau / x / c_trap)

peak_loss = peak_extracted * c_trap
omega_peak = x_extracted / tau
speed = mean_speed(temperature)
sigma_unity = omega_peak / (speed * n_surface)
sigma_right = sigma_unity / x_peak
density_unity = 2 * peak_loss / q
density_right = peak_loss / (height * q)
assert abs(sigma_right / cross_section - 1) < 1e-4
assert abs(density_right / trap_density - 1) < 1e-6

# ---------- effects left out of the model ----------
fluctuation = 0.040                          # V, rough standard deviation
spread = np.linspace(-8, 8, 1601)
gauss = np.exp(-spread**2 / 2)
gauss /= gauss.sum()
shift = np.exp(-spread * fluctuation / thermal)
x_fluct, h_fluct = find_peak(lambda x: np.sum(gauss * loss_formula(x * shift)))

slope_energy = 0.10                          # eV, density grows toward band
x_slope, h_slope = find_peak(
    lambda x: -response_sum(x, thermal / slope_energy)[0].imag)

oxide_traps, offset, oxide_mass = 3e18, 1.5, 0.3   # 1/(eV cm^3), eV, m_e
decay = np.sqrt(2 * oxide_mass * m_e * (offset + level_depth) * q) / const.hbar
tunnel_nm = 1e9 / (2 * decay)
ratio = oxide_traps * tunnel_nm * 1e-7 / trap_density


def oxide_trap_loss(x):
    """Traps at depth z, capture time tau*exp(z/tunnel length), thick oxide."""
    return loss_formula(x) + np.pi / 2 - np.arctan(x)


for x in (0.5, 2.0, 8.0):
    direct = quad(lambda u: loss_formula(x * np.exp(u)), 0, 40, limit=200)[0]
    assert abs(direct - oxide_trap_loss(x)) < 1e-7
x_tunnel, h_tunnel = find_peak(
    lambda x: loss_formula(x) + ratio * oxide_trap_loss(x))

gate_signal = 0.025                          # V, amplitude
division = abs(c_oxide / (c_oxide + c_depletion
                          + c_trap * response_sum(x_peak)[0]))
surface_signal = gate_signal * division
x_large, h_large = simulated_peak(2.0, surface_signal / thermal,
                                  ladder, ladder_weights)

hole_rate = cross_section * speed * band_states(3.0)   # rough hole mass 3 m_e
log_hole_time = ((gap - level_depth) / thermal / np.log(10)
                 - np.log10(hole_rate))
assert log_hole_time > np.log10(tau) + 10
degeneracy = donors / (2**1.5 * band_states(mass))
mobility = 100.0                             # cm^2/(V s), rough
relaxation = eps_semi * eps0 / (q * mobility * n_surface)
oxide_field = charge / (eps_oxide * eps0) / 1e6
f_hot = x_peak / (2 * np.pi * capture_time(500.0))

# ---------- output ----------
print(f"Peak omega*tau, closed form: {x_peak:.5f}")
print(f"Peak omega*tau, energy sum: {x_sum:.5f}")
print(f"Peak omega*tau, time simulation: {x_time:.4f}")
print(f"Peak height / (q^2 D): {height:.5f}")
print(f"Height from time simulation: {height_time:.5f}")
print(f"Loss / (q^2 D) at omega*tau = 1: {loss_formula(1.0):.4f}")
print(f"Level at E_F alone, simulated peak: {single[0.0][0]:.4f}")
print(f"Level 1 kT below E_F, simulated peak: {single[-1.0][0]:.4f}")
print(f"Resonant level at peak, E-E_F: {np.log(x_peak - 1):.4f} kT")
print(f"Peak loss from traps within 2 kT: {100 * share:.1f} %")
print(f"Half-height frequency ratio, continuum: {half_high / half_low:.1f}")
print(f"Same ratio, one relaxation time: {debye_width:.1f}")
print(f"Temperature: {temperature:.0f} K; kT: {thermal:.5f} eV")
print(f"Donors: {donors:.1e} cm^-3; band bending: {bending:.2f} eV")
print(f"Mass: {mass:.2f} m_e; permittivity: {eps_semi:.0f}; gap: {gap:.1f} eV")
print(f"Oxide: {oxide_nm:.0f} nm, permittivity {eps_oxide:.0f}")
print(f"Trap density D: {trap_density:.2e} eV^-1 cm^-2")
print(f"Capture cross-section: {cross_section:.2e} cm^2")
print(f"Mean thermal speed: {speed:.3e} cm/s")
print(f"Surface electron density: {n_surface:.3e} cm^-3")
print(f"Fermi level below band edge at surface: {level_depth:.3f} eV")
print(f"Capture time tau: {tau * 1e6:.2f} us")
print(f"Peak frequency: {f_peak / 1e3:.2f} kHz")
print(f"Frequency where omega*tau = 1: {1 / (2e3 * np.pi * tau):.2f} kHz")
print(f"q^2 D: {c_trap * 1e9:.1f} nF/cm^2")
print(f"Peak Gp/omega: {peak_loss * 1e9:.2f} nF/cm^2")
print(f"Oxide capacitance: {c_oxide * 1e9:.1f} nF/cm^2")
print(f"Depletion capacitance: {c_depletion * 1e9:.1f} nF/cm^2")
print(f"Raw Gm/omega peak, omega*tau: {x_raw:.3f}")
print(f"Raw Gm/omega peak: {raw_height * c_trap * 1e9:.2f} nF/cm^2")
print(f"Cross-section by unity rule: {sigma_unity:.3e} cm^2")
print(f"Cross-section by continuum rule: {sigma_right:.3e} cm^2")
print(f"D by unity rule: {density_unity:.3e} eV^-1 cm^-2")
print(f"D by continuum rule: {density_right:.3e} eV^-1 cm^-2")
print("Neglected effects: peak omega*tau, height/(q^2 D)")
print(f"Traps only within 3 kT: {x_window:.3f}, {height_window:.4f}")
print(f"Potential spread {fluctuation * 1e3:.0f} mV: {x_fluct:.3f}, {h_fluct:.4f}")
print(f"D slope energy {slope_energy:.2f} eV: {x_slope:.3f}, {h_slope:.4f}")
print(f"Oxide traps: {oxide_traps:.1e} eV^-1 cm^-3")
print(f"Oxide band offset: {offset:.1f} eV; mass: {oxide_mass:.1f} m_e")
print(f"Tunnelling length 1/(2 kappa): {tunnel_nm:.3f} nm")
print(f"With oxide traps: {x_tunnel:.3f}, {h_tunnel:.4f}")
print(f"Gate signal amplitude: {gate_signal * 1e3:.0f} mV")
print(f"Surface signal amplitude: {surface_signal * 1e3:.1f} mV")
print(f"With this amplitude: {x_large:.3f}, {h_large:.4f}")
print(f"log10(hole emission time / s): {log_hole_time:.0f}")
print(f"Bulk degeneracy correction: {100 * degeneracy:.2f} %")
print(f"Mobility: {mobility:.0f} cm2/Vs")
print(f"Surface dielectric relaxation: {relaxation * 1e9:.2f} ns")
print(f"Oxide field from depletion charge: {oxide_field:.3f} MV/cm")
print(f"Peak frequency at 500 K, same bending: {f_hot / 1e3:.0f} kHz")
print("all good")
```

Printed output:

```
Peak omega*tau, closed form: 1.98029
Peak omega*tau, energy sum: 1.98029
Peak omega*tau, time simulation: 1.9803
Peak height / (q^2 D): 0.40237
Height from time simulation: 0.40237
Loss / (q^2 D) at omega*tau = 1: 0.3466
Level at E_F alone, simulated peak: 2.0000
Level 1 kT below E_F, simulated peak: 1.3679
Resonant level at peak, E-E_F: -0.0199 kT
Peak loss from traps within 2 kT: 84.2 %
Half-height frequency ratio, continuum: 28.7
Same ratio, one relaxation time: 13.9
Temperature: 300 K; kT: 0.02585 eV
Donors: 1.0e+17 cm^-3; band bending: 0.20 eV
Mass: 0.28 m_e; permittivity: 10; gap: 4.8 eV
Oxide: 20 nm, permittivity 9
Trap density D: 1.00e+12 eV^-1 cm^-2
Capture cross-section: 1.00e-16 cm^2
Mean thermal speed: 2.034e+07 cm/s
Surface electron density: 4.367e+13 cm^-3
Fermi level below band edge at surface: 0.293 eV
Capture time tau: 11.26 us
Peak frequency: 27.99 kHz
Frequency where omega*tau = 1: 14.13 kHz
q^2 D: 160.2 nF/cm^2
Peak Gp/omega: 64.47 nF/cm^2
Oxide capacitance: 398.4 nF/cm^2
Depletion capacitance: 201.7 nF/cm^2
Raw Gm/omega peak, omega*tau: 2.651
Raw Gm/omega peak: 21.85 nF/cm^2
Cross-section by unity rule: 1.980e-16 cm^2
Cross-section by continuum rule: 1.000e-16 cm^2
D by unity rule: 8.047e+11 eV^-1 cm^-2
D by continuum rule: 1.000e+12 eV^-1 cm^-2
Neglected effects: peak omega*tau, height/(q^2 D)
Traps only within 3 kT: 2.058, 0.3810
Potential spread 40 mV: 2.349, 0.2730
D slope energy 0.10 eV: 2.699, 0.4008
Oxide traps: 3.0e+18 eV^-1 cm^-3
Oxide band offset: 1.5 eV; mass: 0.3 m_e
Tunnelling length 1/(2 kappa): 0.133 nm
With oxide traps: 1.853, 0.4376
Gate signal amplitude: 25 mV
Surface signal amplitude: 14.4 mV
With this amplitude: 2.056, 0.3917
log10(hole emission time / s): 64
Bulk degeneracy correction: 0.95 %
Mobility: 100 cm2/Vs
Surface dielectric relaxation: 1.27 ns
Oxide field from depletion charge: 0.088 MV/cm
Peak frequency at 500 K, same bending: 798 kHz
all good
```
